Why Equal Power Can Give Different Peak Channel Temperatures in GaN Transistors

**Result**

The peak channel temperature depends on where the heat is released as well as on how much is released. If a power P per unit gate width heats a strip of length L uniformly, the peak temperature rise falls as L grows. A bias that drops most of its voltage in a short region at the drain edge of the gate therefore runs hotter at its peak than one that spreads the same power along the channel. In the GaN-on-SiC model below, two biases that both dissipate 4.5 W/mm have peak rises of 54 K and 20 K.

The model is a cross-section of a wide gate finger in steady state. Heat enters at the top surface, which loses none upward. Below lie a GaN film (conductivity k₁, thickness d), an interface of thermal resistance R, and a SiC substrate (k₂, thickness H) on a base at fixed temperature. The conductivities are constant, so temperature rises add.

**How the bias places the heat**

A current I per unit width in a field E(x) releases heat I E(x) per unit area. Integrated along the channel this gives P = I V, whatever the shape of E. I assume that electrons give up their energy where they gain it.

The channel is 20 µm long, with a sheet resistance of 400 Ω per square, hence 400 Ω × 0.020 mm = 8 Ω mm.

- Bias A, open channel: 0.75 A/mm × 8 Ω mm = 6.0 V. The whole voltage is ohmic, and the heat is spread over 20 µm at 22.5 kW/cm².
- Bias B, nearly pinched off: 60 V at 0.075 A/mm. With the full sheet density along the whole channel, the ohmic drop is 0.6 V; the extra drop where the gate thins the channel is neglected. The other 59.4 V, 99% of the heat, is assigned to a hotspot 0.6 µm long at the drain edge of the gate, at 742.5 kW/cm².

The hotspot length is an input. Its scale follows from electrostatics: a bare sheet of charge density σ has a field σ/2ε on each side, which is 1.01 MV/cm for 10¹³ charges per cm² and relative permittivity 9. At a distance r beyond the end of a sheet of length l, summing the fields of its line charges gives a lateral field (σ/2πε) ln(1 + l/r). At r = l/10 this is about three quarters of σ/2ε, so the lateral field near the end is of the same order. Dividing 59.4 V by σ/2ε gives a length of roughly 0.6 µm. This fixes only the order of magnitude: the opposite charge on the gate, left out here, changes both the numerical factor and the shape of the field.

**Why a shorter strip is hotter**

Let G(x) be the surface temperature rise at distance x from a line source of unit power per unit width. To show that G falls with |x|, take 0 < x₁ < x₂, put a = (x₁ + x₂)/2, and form, in the region x < a,

w(x,z) = T(x,z) − T(2a − x,z).

The layers are uniform sideways, so w obeys the same conduction equation and interface conditions as T. It vanishes on x = a and on the base, and its only source is the positive line source at x = 0. By the maximum principle w > 0 inside the region. At the surface point x₁ this reads G(x₁) > G(x₂).

For a uniform strip centred at the origin,

θ(x) = (P/L) ∫ G(x − x′) dx′, with x′ from −L/2 to L/2,

dθ/dx = (P/L) [G(x + L/2) − G(x − L/2)].

For x > 0 the first argument is the larger in magnitude, so the slope is negative and the peak is at the centre. There θ = P Ḡ(L), with

Ḡ(L) = (2/L) ∫ G(x) dx, from 0 to L/2,

dḠ/dL = [G(L/2) − Ḡ(L)]/L < 0,

because G at the end of the interval is below its average over the interval. This establishes the direction of the effect. Its size requires G itself.

**Separating the film from what lies below**

Consider a heat flux varying as cos(qx), with amplitude j at the surface. In the film the temperature amplitude obeys T″ = q²T. With surface value θ and −k₁T′(0) = j,

T(z) = θ cosh(qz) − [j/(k₁q)] sinh(qz),

J(z) = −k₁T′ = j cosh(qz) − k₁qθ sinh(qz).

In the substrate the solution vanishing on the base is proportional to sinh[q(H − z′)], where z′ is depth below the interface. Its ratio of temperature to flux at the top is tanh(qH)/(k₂q). Adding the interface,

T(d) = Zs J(d), Zs = R + tanh(qH)/(k₂q).

Insert T(d) and J(d), divide by cosh(qd), and write t = tanh(qd):

θ (1 + Zs k₁q t) = j [Zs + t/(k₁q)].

So the surface response Z = θ/j is

Z = [Zs + t/(k₁q)] / (1 + Zs k₁q t).

Subtracting t/(k₁q) leaves the numerator Zs − Zs t², and 1 − t² = sech²(qd). Hence

Z = t/(k₁q) + S(q), S(q) = Zs sech²(qd) / (1 + Zs k₁q t).

The first term is the response of the film on a cold base. The second adds everything below it. A strip has the Fourier amplitude P sin(qL/2)/(qL/2), so its central rise is

θ(L) = (P/π) ∫ Z(q) [sin(qL/2)/(qL/2)] dq, from 0 to ∞.

**Contribution of the film**

For a film on a cold base the line-source solution can be summed directly. The depth profiles cos(κₙz), with κₙ = nπ/2d and n odd, have zero slope at the surface and vanish at z = d. Write

T = Σ aₙ cos(κₙz) exp(−κₙ|x|).

The heat leaving the plane x = 0 on both sides must equal the unit source at z = 0:

2k₁ Σ aₙκₙ cos(κₙz) = δ(z).

Multiply by cos(κₙz) and integrate over the film. The cosine squared gives d/2 and the source gives 1, so aₙ = 1/(k₁κₙd) = 2/(πk₁n). With y = exp(−π|x|/2d), and since the sum of yⁿ/n over odd n is ½ ln[(1 + y)/(1 − y)],

G_film(x) = (1/πk₁) ln[(1 + y)/(1 − y)] = (1/πk₁) ln coth(π|x|/4d).

There are two limits.

For L ≪ d, coth s ≈ 1/s. The average of ln(4d/πx) from 0 to L/2 is ln(4d/π) − ln(L/2) + 1, so

θ_film ≈ (P/πk₁) [ln(8d/πL) + 1].

For L ≫ d, the integral of G_film over all x is 2 Σ [2/(πk₁n)] [2d/(πn)] = (8d/π²k₁)(π²/8) = d/k₁. Therefore

θ_film ≈ P d/(k₁L),

which is one-dimensional flow straight down.

Take d = 1.5 µm and k₁ = 150 W/(m K). Then P/πk₁ = 4500/(π × 150) = 9.55 K. All the power in 0.6 µm gives 9.55 × (1.85 + 1) = 27.2 K. Spread over 20 µm, the same power gives 2.25 K. The film thus contributes 25 K to the difference.

**Contribution of the interface and substrate**

The factor sech²(qd) suppresses S for q well above 1/d. By the time heat has crossed the film it has spread sideways by a distance of order d, so the layers below cannot distinguish sources much shorter than that. As L shrinks, their contribution approaches a constant while the film term grows logarithmically.

With R = 2 × 10⁻⁸ m² K/W, k₂ = 370 W/(m K) and H = 100 µm, this contribution is 27.2 K for the 0.6 µm strip and 17.3 K for the 20 µm strip, a difference of 9.9 K. Removing the interface resistance lowers the peaks to 44.4 K at bias B and 15.6 K at bias A. The gap then shrinks from 34.5 K to 28.9 K.

A uniform slab much thicker than either strip has the short-strip form with H in place of d, and subtraction leaves

θ(L_hot) − θ(L_spread) = (P/πk) ln(L_spread/L_hot).

For SiC alone this is 3.87 K × ln(20/0.6) = 13.6 K. The poorer conductor next to the source accounts for much of the larger gap in the layered structure.

**The two biases weighed**

Strip totals:

- 0.6 µm: 27.25 + 27.23 = 54.5 K
- 20 µm: 2.25 + 17.34 = 19.6 K

Bias B has 99% of its heat in the hotspot and 1% spread, and peaks at 54.1 K. Bias A peaks at 19.6 K. The ratio is 2.76, so "the" thermal resistance is 12.0 K mm/W at one bias and 4.35 K mm/W at the other. A finite-volume solution of the same cross-section, made without the Fourier formulas, gives 54.2 K and 19.6 K.

The contrast is local. At a depth z greater than the channel length, source components with q well above 1/z have died out, and those that remain depend mainly on total power. At a depth of 49 µm the maximum rises are 3.60 K for B and 3.58 K for A.

An average along the channel also hides it. Since G(x − x′) is symmetric, the channel average of the hotspot's response equals the spread-heating response averaged over the hotspot. The two sides, computed separately, are 17.97 K and 17.96 K. The channel-mean rises are 18.0 K for B and 18.2 K for A: the bias with the much hotter peak has the slightly lower mean. That order depends on where the hotspot sits. With the hotspot at mid-channel, the same symmetry gives B a mean of 19.6 K, above that of A.

In this model the voltage acts only through the share of the heat placed in the hotspot and the length assigned to it. Consider 20 V at 0.225 A/mm, again 4.5 W/mm, with the mean hotspot field held at its value for bias B. The hotspot shrinks to 0.18 µm, and the peak rise is 61 K, above that at 60 V. If instead the length is held at 0.6 µm, the smaller hotspot share at 20 V (91%) gives 51 K, below the 54 K at 60 V. The order therefore depends on how the hotspot length scales with voltage, which the model takes as an input; it does not say which order a device will follow.

**Beside real devices**

The layer properties are rough typical values for GaN on SiC. The 20 µm channel is long for a radio-frequency device and suits a high-voltage switch better. A shorter channel narrows the contrast: 4.5 W/mm over 5 µm already gives 33.7 K. At 400 Ω per square this would take 1.5 A/mm, a current at which the ohmic description is doubtful.

The constant-conductivity assumption fails noticeably. With conductivities falling roughly as T^−1.4 in GaN and T^−1.3 in SiC, the rises of A and B become 20 K and 61 K above a 300 K base, and 25 K and 76 K above a 360 K base. Warming therefore widens the gap.

The peak at bias B also depends on how the hotspot is described:

- Halving or doubling its length gives 61 K or 48 K at bias B.
- Heating that falls linearly to zero over 0.6 µm gives 57 K.
- An idealized thin gate in the plane of the sheet, beside a fully depleted strip, has a lateral field (σ/2ε)√((L − x)/x). It drops 59.4 V over 0.38 µm, and heating of that shape gives about 65 K; with air in place of the dielectric above the sheet, 0.21 µm and about 70 K. The divergence at the gate edge is rounded off in a real device, but the uniform 0.6 µm hotspot may well understate the peak.
- Lengthening the hotspot by 0.04 µm, a rough electron energy-relaxation length, lowers the peak by 0.6 K. Relaxation mostly shifts the heat downstream, so its actual effect may be smaller.
- Fourier's law weakens when phonon mean free paths are comparable with the source. Halving the GaN conductivity, a crude stand-in, gives 84 K, while bias A rises only to 22 K.

Two other thermal corrections act almost equally on both peaks. SiC that conducts 25% less in depth gives 22 K and 57 K. In a SiC slab, a 200 µm finger lowers the rise by 0.8 K both near the source and 5 µm away, so it hardly alters the gap. Contact resistance does not act evenly: contacts of 0.4 Ω mm each would add 0.06 V, or 0.1%, at bias B but 0.6 V, or 10%, at bias A. That heat is released at the contacts, so the peak at A would rise by a smaller fraction. If the sheet resistance grows roughly as T^1.8, warming from a 300 K base would raise it by about 11% at bias A, so 400 Ω is to be read as the operating value.

The ohmic description of A is an approximation: its electron velocity, 4.7 × 10⁶ cm/s, is about a quarter of a rough saturation value of 2 × 10⁷ cm/s, and gradual saturation may already raise the voltage above 6 V. The power at 0.75 A/mm would then exceed 4.5 W/mm, and a comparison at equal power would need a lower current at A. The mean hotspot field of 0.99 MV/cm is about a third of the rough breakdown field, though the local field at the gate corner is higher. Heat spreading in the metals and heating by neighbouring fingers are left out. The remaining figures are in the numerical output.

Table of computed values

```
GaN: k 150 W/(m K), thickness 1.5 um
SiC: k 370 W/(m K), thickness 100 um
Interface resistance 2.0e-08 m^2 K/W
Channel 20.0 um, gate drain edge at 3.0 um
Sheet resistance 400 ohm/sq, hotspot 0.6 um
Bias A: 6.0 V, 0.750 A/mm; ohmic drop 6.00 V
Bias B: 60.0 V, 0.075 A/mm; ohmic drop 0.60 V
Power of each 4.50 W/mm; B hotspot share 0.990
Heat flux: A 22.5, B hotspot 742.5 kW/cm^2
Peak rise A 19.59 K at x = 10.00 um
Peak rise B 54.11 K at x = 3.30 um
Gap 34.52 K, ratio 2.76
Thermal resistance A 4.35, B 12.02 K mm/W
Finite-volume peaks: A 19.60 K, B 54.18 K
Next two lines: all power in one strip, rise at its centre
0.6 um strip: film 27.25 K, substrate 27.23 K
20 um strip: film 2.25 K, substrate 17.34 K
Film limits: log 27.23 K, 1D 2.25 K
Strip length 0.3 um: peak rise 61.10 K
Strip length 0.6 um: peak rise 54.48 K
Strip length 1.2 um: peak rise 47.83 K
Strip length 5.0 um: peak rise 33.69 K
Strip length 20.0 um: peak rise 19.59 K
SiC slab only: gap 13.57 K, log law 13.58 K
Depth 48.9 um: max rise A 3.58, B 3.60 K
Channel-mean rise: A 18.21 K, B 17.97 K
Reciprocity: hotspot, channel mean 17.97 K; spread, at hotspot 17.96 K
Bias C: 20.0 V, 0.225 A/mm, hotspot 0.184 um, share 0.910
Peak rise C 61.46 K
Neglected effects:
k(T), base 300 K: rise A 20.21 K, B 60.85 K
k(T), base 360 K: rise A 24.66 K, B 76.02 K
No interface resistance: A 15.55 K, B 44.44 K
GaN conductivity halved: B 84.26 K
Energy relaxation length 0.040 um: B 53.50 K
Hotspot 0.3 um: B 60.67 K; 1.2 um: B 47.53 K
Triangular hotspot heating: B 57.24 K
SiC depth conductivity x 0.75: A 22.18, B 57.00 K
Finger 200 um, SiC slab: rise lower by 0.805 K at 0.15 um, 0.804 K at 5 um
Contacts at bias A: extra 0.60 V, 10 % of 6.0 V
Sheet resistance rise by warming, bias A: 11 %
Mobility 1560 cm^2/Vs; velocity at A 4.68e+06 cm/s (saturation ~2e7)
Mean hotspot field 0.99 MV/cm (breakdown ~3)
Sheet-charge field 1.01 MV/cm; length estimate 0.59 um
```
